# Cox's rule for open-shell photoemission, with J levels and 4f⁷: a numerical check

```python
# Result under test: photoemission from an open shell l^N, level S L J, to the
# ion level S' L' J' has intensity (per electron cross section)
#   I = N G^2 P(J'),  G = coefficient of fractional parentage,
#   P = (2S+1)(2L+1)(2J'+1) sum_K (2K+1) {S L' K; l J L}^2 {s S' S; L' K J'}^2.
# For f^7 8S(7/2) -> f^6 7F(J') this becomes I = (2J'+1)/7.
# Direct side: creation and annihilation operators on explicit determinants.
# Spin-orbital i has m = i//2 - l and spin up (i even) or down (i odd).
from functools import lru_cache
from itertools import combinations
import numpy as np
from scipy.sparse import csr_matrix
from sympy import Rational
from sympy.physics.wigner import wigner_3j, wigner_6j


def exact(x):
    return Rational(int(round(2 * x)), 2)


@lru_cache(maxsize=None)
def sixj(a, b, c, d, e, f):
    return float(wigner_6j(*[exact(x) for x in (a, b, c, d, e, f)]))


def span(a, b):
    """Allowed results of coupling angular momenta a and b."""
    return [abs(a - b) + k for k in range(int(round(2 * min(a, b))) + 1)]


def level_share(l, S, L, J, Sp, Lp, Jp):
    """Fraction P(J') of the term intensity, from squared 6j symbols."""
    total = 0.0
    for K in span(S, Lp):
        total += ((2 * K + 1) * sixj(S, Lp, K, l, J, L)**2
                  * sixj(0.5, Sp, S, Lp, K, Jp)**2)
    return (2 * S + 1) * (2 * L + 1) * (2 * Jp + 1) * total


def parentage_squared_three(l, S, L, Sp, Lp):
    """G^2 for a term occurring once in l^3, from the antisymmetriser."""
    if S not in span(Sp, 0.5) or L not in span(Lp, l):
        return 0.0          # this parent cannot couple to the term S L
    return (1 + 2 * (2 * Sp + 1) * (2 * Lp + 1)
            * sixj(0.5, 0.5, Sp, 0.5, S, Sp)
            * sixj(l, l, Lp, l, L, Lp)) / 3


class Shell:
    def __init__(self, l, N):
        self.l, self.N = l, N
        n_orb = 4 * l + 2
        self.dets = [sum(1 << i for i in c)
                     for c in combinations(range(n_orb), N)]
        self.index = {d: k for k, d in enumerate(self.dets)}
        m = [i // 2 - l for i in range(n_orb)]
        sz = [0.5 if i % 2 == 0 else -0.5 for i in range(n_orb)]
        ladder = [np.sqrt(l * (l + 1) - q * (q + 1)) for q in m]
        Lz = self.one_body([(i, i, m[i]) for i in range(n_orb)])
        Sz = self.one_body([(i, i, sz[i]) for i in range(n_orb)])
        Lplus = self.one_body([(i + 2, i, ladder[i])
                               for i in range(n_orb - 2)])
        Splus = self.one_body([(i - 1, i, 1.0) for i in range(1, n_orb, 2)])
        self.L2 = self.square(Lplus, Lz)
        self.S2 = self.square(Splus, Sz)
        self.J2 = self.square(Lplus + Splus, Lz + Sz)
        self.M = (Lz + Sz).diagonal()
        flips = [(i + 3, i, ladder[i] / 2) for i in range(0, n_orb - 2, 2)]
        flips += [(j, i, c) for i, j, c in flips]
        self.spin_orbit = self.one_body(
            [(i, i, m[i] * sz[i]) for i in range(n_orb)] + flips)
        m_sorted = sorted(m, reverse=True)
        self.L_values = list(range(sum(m_sorted[:N]) + 1))
        self.S_values = [N / 2 - k for k in range(N // 2 + 1)]

    def one_body(self, elements):
        rows, cols, data = [], [], []
        for col, det in enumerate(self.dets):
            for i, j, c in elements:
                if not (det >> j) & 1:
                    continue
                rest = det ^ (1 << j)
                if (rest >> i) & 1:
                    continue
                swaps = ((rest & ((1 << j) - 1)).bit_count()
                         + (rest & ((1 << i) - 1)).bit_count())
                rows.append(self.index[rest | (1 << i)])
                cols.append(col)
                data.append(c * (-1)**swaps)
        size = len(self.dets)
        return csr_matrix((data, (rows, cols)), shape=(size, size))

    @staticmethod
    def square(plus, z):
        return (plus.T @ plus + z @ z + z).tocsr()

    def project_level(self, v, S, L, J):
        v = project(self.S2, S, self.S_values, v)
        v = project(self.L2, L, self.L_values, v)
        return project(self.J2, J, span(S, L), v)


def project(operator, target, allowed, v):
    """Keep the part of v with operator eigenvalue target*(target+1)."""
    t = target * (target + 1)
    for k in allowed:
        if abs(k - target) > 1e-9:
            x = k * (k + 1)
            v = (operator @ v - x * v) / (t - x)
    return v


def removal_operators(atom, ion):
    result = []
    for i in range(4 * atom.l + 2):
        rows, cols, data = [], [], []
        for col, det in enumerate(atom.dets):
            if (det >> i) & 1:
                rows.append(ion.index[det ^ (1 << i)])
                cols.append(col)
                data.append((-1.0)**(det & ((1 << i) - 1)).bit_count())
        result.append(csr_matrix((data, (rows, cols)),
                                 shape=(len(ion.dets), len(atom.dets))))
    return result


rng = np.random.default_rng(7)


def level_state(atom, S, L, J, M):
    v = rng.normal(size=len(atom.dets)) * (np.abs(atom.M - M) < 1e-9)
    v = atom.project_level(v, S, L, J)
    v = v / np.linalg.norm(v)
    for op, q in ((atom.S2, S), (atom.L2, L), (atom.J2, J)):
        assert np.linalg.norm(op @ v - q * (q + 1) * v) < 1e-7
    return v


def removal_by_m(ion, removers, state, Sp, Lp, Jp):
    """Direct removal intensity resolved by orbital m, summed over spin."""
    out = np.zeros(2 * ion.l + 1)
    for i, a in enumerate(removers):
        w = ion.project_level(a @ state, Sp, Lp, Jp)
        out[i // 2] += w @ w
    return out


# Three-electron shells: parentage and J-level formulas against determinants.
# The f3 list includes L'=1, which cannot couple to L=6 and must give zero.
tables = {}
for name, l, L, J, parents in (("d3 4F3/2", 2, 3, 1.5, (1, 3)),
                               ("f3 4I9/2", 3, 6, 4.5, (1, 3, 5))):
    atom, ion = Shell(l, 3), Shell(l, 2)
    removers = removal_operators(atom, ion)
    state = level_state(atom, 1.5, L, J, J)
    rows, grand_total = [], 0.0
    for Lp in parents:
        G2 = parentage_squared_three(l, 1.5, L, 1, Lp)
        term_total = 0.0
        for Jp in span(1, Lp):
            direct = removal_by_m(ion, removers, state, 1, Lp, Jp).sum()
            formula = 3 * G2 * level_share(l, 1.5, L, J, 1, Lp, Jp)
            assert abs(direct - formula) < 1e-7, (name, Lp, Jp)
            statistical = 3 * G2 * (2 * Jp + 1) / (3 * (2 * Lp + 1))
            rows.append((Lp, Jp, direct, formula, statistical))
            term_total += direct
        assert abs(term_total - 3 * G2) < 1e-7, (name, Lp)
        grand_total += term_total
    assert abs(grand_total - 3) < 1e-7
    tables[name] = rows
    if l == 2:
        d_atom, d_ion, d_removers = atom, ion, removers

# z-polarised dipole ionisation of d3 4F3/2, channels l-1 and l+1.
radial_squared = {1: 0.3, 3: 1.0}
dipole_weight = np.array([
    sum(r2 * 5 * (2 * lp + 1) * float(wigner_3j(2, 1, lp, 0, 0, 0))**2
        * float(wigner_3j(2, 1, lp, -m, 0, m))**2
        for lp, r2 in radial_squared.items()) for m in range(-2, 3)])
sublevels = (-1.5, -0.5, 0.5, 1.5)
d_states = [level_state(d_atom, 1.5, 3, 1.5, M) for M in sublevels]
polarised_ratio = {}
for Lp, Jp, direct, _, _ in tables["d3 4F3/2"]:
    if direct < 1e-6:
        continue
    values = np.array([dipole_weight @ removal_by_m(
        d_ion, d_removers, v, 1, Lp, Jp) for v in d_states])
    ratios = values / (dipole_weight.mean() * direct)
    assert abs(ratios.mean() - 1) < 1e-6
    polarised_ratio[(Lp, Jp)] = ratios
largest_departure = max(np.abs(r - 1).max() for r in polarised_ratio.values())
assert largest_departure > 0.01

# Half-filled f shell: all seven spins up.
f7, f6 = Shell(3, 7), Shell(3, 6)
ground = np.zeros(len(f7.dets))
ground[f7.index[sum(1 << i for i in range(0, 14, 2))]] = 1.0
assert np.linalg.norm(f7.L2 @ ground) < 1e-10
assert np.linalg.norm(f7.S2 @ ground - 3.5 * 4.5 * ground) < 1e-10
holes = [a @ ground for a in removal_operators(f7, f6)]
holes = [v for v in holes if v @ v > 0.5]
for v in holes:
    assert np.linalg.norm(f6.L2 @ v - 12 * v) < 1e-10
    assert np.linalg.norm(f6.S2 @ v - 12 * v) < 1e-10
G2_7F = sum(v @ v for v in holes) / 7
assert abs(G2_7F - 1) < 1e-12

zeta = 0.16                 # eV, chosen spin-orbit parameter
fwhm = 0.20                 # eV, chosen Gaussian resolution
lam = zeta / 6
J_ion = np.arange(7)
intensity, shift = [], []
for Jp in J_ion:
    parts = [project(f6.J2, Jp, range(7), v) for v in holes]
    weight = sum(p @ p for p in parts)
    energy = zeta * sum(p @ (f6.spin_orbit @ p) for p in parts) / weight
    assert abs(weight - 7 * level_share(3, 3.5, 0, 3.5, 3, 3, Jp)) < 1e-8
    assert abs(weight - (2 * Jp + 1) / 7) < 1e-8
    assert abs(energy - lam / 2 * (Jp * (Jp + 1) - 24)) < 1e-8
    intensity.append(weight)
    shift.append(energy)
intensity, shift = np.array(intensity), np.array(shift)
position = shift - shift[0]
mean_shift = intensity @ shift / intensity.sum()
rms = np.sqrt(intensity @ (shift - mean_shift)**2 / intensity.sum())
assert abs(intensity.sum() - 7) < 1e-8
assert abs(mean_shift) < 1e-8
assert abs(rms - lam * np.sqrt(12 * 12 / 3)) < 1e-8

sigma = fwhm / np.sqrt(8 * np.log(2))
energies = np.array([0.0, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6])
profile = np.array([np.sum(intensity * np.exp(-(e - position)**2
                    / (2 * sigma**2))) / (sigma * np.sqrt(2 * np.pi))
                    for e in energies])
plateau = 2 / (7 * lam)
assert abs(profile[3] / plateau - 1) < 0.02   # finite width and discrete lines

print("Intensities are in units of the one-electron cross section")
for name, rows in tables.items():
    print(f"{name}: parent L', J', direct, 6j formula, (2J'+1) sharing")
    for Lp, Jp, direct, formula, statistical in rows:
        if statistical > 1e-9:
            print(f"  L'={Lp} J'={Jp}: {abs(direct):.5f} {abs(formula):.5f}"
                  f" {statistical:.5f}")
for name, l, L, parents in (("d3 4F", 2, 3, (1, 3)),
                            ("f3 4I", 3, 6, (1, 3, 5))):
    text = ", ".join(f"L'={p}: {parentage_squared_three(l, 1.5, L, 1, p):.5f}"
                     for p in parents)
    print(f"G^2 for {name}, S'=1: {text}")
print("d3 z-polarised test: squared radial amplitudes (relative) "
      f"p {radial_squared[1]}, f {radial_squared[3]}")
example = polarised_ratio[(3, 2)]
print("3F2 signal / M-averaged signal, M=-3/2..3/2: "
      + " ".join(f"{x:.4f}" for x in example))
print(f"Mean of these four ratios: {example.mean():.6f}")
print(f"Largest single-M departure, all levels: {largest_departure:.4f}")
print(f"f7 8S7/2 -> f6 7F: G^2 = {G2_7F:.6f}")
print(f"Spin-orbit parameter zeta = {zeta:.3f} eV, lambda = {lam:.5f} eV")
print("7F J': intensity, share (%), shift (eV), position above J'=0 (eV)")
for Jp, w, e, x in zip(J_ion, intensity, shift, position):
    print(f"  J'={Jp}: {w:.5f} {100 * w / 7:.2f} {e:+.4f} {x:.4f}")
print(f"Total f7 intensity = {intensity.sum():.6f}")
print(f"Mean position above J'=0 = {intensity @ position / 7:.4f} eV")
print(f"Rms width of the lines = {rms:.4f} eV")
print(f"Gaussian resolution FWHM = {fwhm:.2f} eV, sigma = {sigma:.4f} eV")
print(f"Flat-top estimate 2/(7 lambda) = {plateau:.3f} per eV")
print("Broadened profile: energy above J'=0 (eV), intensity per eV")
for e, p in zip(energies, profile):
    print(f"  {e:.1f}: {p:.3f}")
print("verified")
```

Printed output:

```
Intensities are in units of the one-electron cross section
d3 4F3/2: parent L', J', direct, 6j formula, (2J'+1) sharing
  L'=1 J'=0: 0.28000 0.28000 0.06667
  L'=1 J'=1: 0.28000 0.28000 0.20000
  L'=1 J'=2: 0.04000 0.04000 0.33333
  L'=3 J'=2: 1.64571 1.64571 0.57143
  L'=3 J'=3: 0.72000 0.72000 0.80000
  L'=3 J'=4: 0.03429 0.03429 1.02857
f3 4I9/2: parent L', J', direct, 6j formula, (2J'+1) sharing
  L'=3 J'=2: 0.56277 0.56277 0.15873
  L'=3 J'=3: 0.09848 0.09848 0.22222
  L'=3 J'=4: 0.00541 0.00541 0.28571
  L'=5 J'=4: 1.88981 1.88981 0.63636
  L'=5 J'=5: 0.42424 0.42424 0.77778
  L'=5 J'=6: 0.01928 0.01928 0.91919
G^2 for d3 4F, S'=1: L'=1: 0.20000, L'=3: 0.80000
G^2 for f3 4I, S'=1: L'=1: 0.00000, L'=3: 0.22222, L'=5: 0.77778
d3 z-polarised test: squared radial amplitudes (relative) p 0.3, f 1.0
3F2 signal / M-averaged signal, M=-3/2..3/2: 1.0607 0.9393 0.9393 1.0607
Mean of these four ratios: 1.000000
Largest single-M departure, all levels: 0.2833
f7 8S7/2 -> f6 7F: G^2 = 1.000000
Spin-orbit parameter zeta = 0.160 eV, lambda = 0.02667 eV
7F J': intensity, share (%), shift (eV), position above J'=0 (eV)
  J'=0: 0.14286 2.04 -0.3200 0.0000
  J'=1: 0.42857 6.12 -0.2933 0.0267
  J'=2: 0.71429 10.20 -0.2400 0.0800
  J'=3: 1.00000 14.29 -0.1600 0.1600
  J'=4: 1.28571 18.37 -0.0533 0.2667
  J'=5: 1.57143 22.45 +0.0800 0.4000
  J'=6: 1.85714 26.53 +0.2400 0.5600
Total f7 intensity = 7.000000
Mean position above J'=0 = 0.3200 eV
Rms width of the lines = 0.1848 eV
Gaussian resolution FWHM = 0.20 eV, sigma = 0.0849 eV
Flat-top estimate 2/(7 lambda) = 10.714 per eV
Broadened profile: energy above J'=0 (eV), intensity per eV
  0.0: 5.581
  0.1: 9.540
  0.2: 10.634
  0.3: 10.700
  0.4: 10.711
  0.5: 10.628
  0.6: 8.272
verified
```
